# Force constants from the fewest finite displacements allowed by site symmetry

## Definitions and conventions

A crystal is represented by a supercell with periodic boundary conditions. One atom $i$, together with its periodic images, is moved by a small vector $\mathbf u$, and the forces $\mathbf F_j(\mathbf u)$ on all atoms $j$ are computed. Such a calculation is called a run. The force constants are the $3\times3$ blocks

$$\Phi_{ji}^{ab}=\frac{\partial^2E}{\partial u_j^a\,\partial u_i^b}=-\frac{\partial F_j^a}{\partial u_i^b}\bigg|_{0},$$

where $E$ is the energy and $a,b$ are Cartesian indices. The first atom index is the atom that feels the force, the second the atom that is moved. Since the images move too, each block is a sum over images. Lengths are in bohr, energies in Ry, and force constants in Ry/bohr².

A symmetry operation $g$ has an orthogonal matrix $R$ and sends atom $j$ to atom $g(j)$. It must map both the crystal and the supercell lattice onto themselves. The operations that leave atom $i$ in place form its site group $G_i$. The orbit of a vector $\mathbf u$ is the set of all $R\mathbf u$ with $R$ in $G_i$.

The energy does not change when a displaced crystal is transformed as a whole. If atom $j$ had displacement $\mathbf u_j$, then atom $g(j)$ now has $R\mathbf u_j$. Differentiating $E(g\mathbf u)=E(\mathbf u)$ with respect to $\mathbf u_j$ gives $R^T\mathbf F_{g(j)}(g\mathbf u)=\mathbf F_j(\mathbf u)$. If only atom $i$ is moved and $g$ belongs to $G_i$, this becomes

$$\mathbf F_{g(j)}(R\mathbf u)=R\,\mathbf F_j(\mathbf u).\tag{1}$$

One run therefore supplies the forces for every displacement in the orbit.

## One atom by hand

Take a rutile-type crystal MX₂ with lattice constants $a=8.7$ and $c=5.6$ bohr and an X atom at $(x,x,0)$, $x=0.305$, in fractions of the cell edges. Put an M atom at the origin. Its site group, mmm, contains the mirrors normal to three axes:

$$\hat{\mathbf p}=\frac{(1,1,0)}{\sqrt2},\qquad \hat{\mathbf q}=\frac{(1,-1,0)}{\sqrt2},\qquad \hat{\mathbf z}.$$

Consider the force on the displaced atom itself. By (1), the mirror normal to $\hat{\mathbf p}$ reverses $F_p$ when $u_p$ is reversed, so $F_p$ is odd in $u_p$. The other two mirrors make it even in $u_q$ and in $u_z$. Its expansion thus has no constant and no quadratic term:

$$F_p=-\Phi_{pp}u_p+O(u^3).$$

The same holds for $q$ and $z$. A single run with all three components nonzero yields the whole on-site block, and no run at $-\mathbf u$ is needed.

The direction $(1,0,1)/\sqrt2$ has this property, with components $\tfrac12,\tfrac12,\tfrac1{\sqrt2}$ along $p,q,z$. Let $s=u_x=u_z$. Then $u_p=u_q=s/\sqrt2$, while $F_p=(F_x+F_y)/\sqrt2$ and $F_q=(F_x-F_y)/\sqrt2$. Hence, up to $O(u^2)$,

$$\Phi_{pp}=-\frac{F_x+F_y}{s},\qquad \Phi_{qq}=-\frac{F_x-F_y}{s}.$$

Going back to Cartesian axes,

$$\Phi_{xx}=\frac{\Phi_{pp}+\Phi_{qq}}2=-\frac{F_x}{s},\qquad \Phi_{xy}=\frac{\Phi_{pp}-\Phi_{qq}}2=-\frac{F_y}{s},\qquad \Phi_{zz}=-\frac{F_z}{s}.$$

For numbers we need a force law. The model joins neighbours by bonds with stretch $x_b$ and energy $\tfrac12k_bx_b^2-\tfrac12\alpha k_bx_b^3$, where $\alpha=1.0$ bohr⁻¹. Bonds join M–X pairs closer than 4.0 bohr, X–X pairs closer than 5.4 bohr and M–M pairs closer than 5.7 bohr. The stiffness $k_b$ is 0.20 for M–X, 0.04 for X–X and 0.03 Ry/bohr² for M–M. Each M atom adds $\tfrac12\kappa S^2$, where $S$ is the summed stretch of its six M–X bonds and $\kappa=0.01$ Ry/bohr². These are round parameters, not a fit to a material.

With amplitude $d=|\mathbf u|=0.01$ bohr, $s=0.0070711$ bohr. The force on M is $(-0.00261158,-0.00021665,-0.00368609)$ Ry/bohr. Division by $-s$ gives

$$\Phi_{xx}=0.36933,\qquad\Phi_{xy}=0.03064,\qquad\Phi_{zz}=0.52129\ \text{Ry/bohr}^2.$$

The analytic second derivatives are 0.36935, 0.03065 and 0.52130. The value of $\Phi_{xx}$ corresponds to 287.5 N/m.

## What changes at a polar site

The X atom at $(x,x,0)$ has site group mm2. The mirrors normal to $q$ and $z$ survive, but nothing reverses $p$. The force on the displaced atom may now contain a constant along $p$ and quadratic terms. For the $z$ component, which is odd in $u_z$ and even in $u_q$, the expansion is

$$F_z=-\Phi_{zz}u_z-T\,u_pu_z+O(u^3),$$

with $T$ a third derivative of the energy. One run would give

$$-\frac{F_z}{u_z}=\Phi_{zz}+T\,u_p+O(u^2),$$

which is wrong at first order in the amplitude. The product $u_pu_z$ does not change under $\mathbf u\to-\mathbf u$, so half the difference of two opposite runs removes it.

For the same displacement vector, the computed $F_z$ on X is $-0.0023717$ in the plus run and $+0.0023351$ Ry/bohr in the minus run. The plus run alone gives $0.0023717/0.0070711=0.3354$ Ry/bohr². The pair gives

$$\Phi_{zz}=\frac{0.0023717+0.0023351}{2\times0.0070711}=0.3328\ \text{Ry/bohr}^2,$$

in agreement with the analytic 0.3328. With this direction the minus run is redundant at M and necessary at X for this accuracy. A single run along $z$ has $u_p=0$ and would give $\Phi_{zz}$ to second order, but it says nothing about the response to displacements along $p$ and $q$.

## How many directions are needed

In general, the orbits of the chosen directions must together span space. Replacing $R$ by $-R$ changes the sign of an orbit vector but not the line it spans. The span therefore depends only on the rotations $\det(R)\,R$. They form a group $P$, because determinants multiply. The crystallographic possibilities are C1, C2, C3, C4, C6, D2, D3, D4, D6, T and O.

- For $P=$ C1 each direction spans one line, so the least number of directions is $k=3$.
- For $P=$ C2 write $\mathbf d=\mathbf d_\parallel+\mathbf d_\perp$ relative to the axis. The orbit is $\mathbf d_\parallel\pm\mathbf d_\perp$ and spans at most a plane. Two directions span space if their $\mathbf d_\perp$ are linearly independent and at least one has $\mathbf d_\parallel\neq0$, so $k=2$.
- If $P$ contains a rotation of order $n\ge3$, the sum over its powers is $n\mathbf d_\parallel$. Hence $\mathbf d_\parallel$ and $\mathbf d_\perp$ both lie in the span. The rotated $\mathbf d_\perp$ is not parallel to $\mathbf d_\perp$, so one generic direction spans space.
- If $P$ contains D2, take a vector $(a,b,c)$ along its axes with no zero component. Adding its image $(a,-b,-c)$ leaves $(2a,0,0)$, and the other axes follow in the same way. Again one direction suffices.

Every group in the list except C1 and C2 falls under one of the last two cases. Thus $k=3$, 2 or 1 according to whether $P$ has one, two or more elements.

## When the minus run is redundant

The run at $-\mathbf d$ gives nothing new if some $R$ in $G_i$ satisfies $R\mathbf d=-\mathbf d$, because (1) then produces its forces. There are two cases.

If $R$ is a proper rotation by $\theta$, its eigenvalues are $1,e^{i\theta},e^{-i\theta}$. The value $-1$ requires $\theta=\pi$, and its eigenvectors are perpendicular to the axis. So $R$ is a twofold rotation with axis perpendicular to $\mathbf d$.

If $R$ is improper, $Q=-R$ is a proper rotation with $Q\mathbf d=\mathbf d$. Either $Q$ is the identity, and $R$ is inversion, or $\mathbf d$ lies along the axis of $Q$. A mirror normal to $\mathbf d$ belongs here, with $Q$ twofold.

Call $\mathbf d$ closed if such an $R$ exists and open otherwise. A closed direction costs one run, an open one two. Inversion at the site is sufficient for closure but not necessary.

## The fewest runs

We seek the least number $N$ of runs whose rotated displacements span space and contain $-\mathbf u$ with every $\mathbf u$. No more than three directions need be considered: from any valid set, keep only directions that enlarge the span, each with its minus run if open.

A closed direction lies in a subspace $\ker(R+1)$ for some $R$ in $G_i$. Replace it by a generic vector of that subspace. Spanning means that some $3\times3$ determinant built from orbit vectors is nonzero. This determinant is a polynomial in the vector's components, so if it is nonzero for one vector it is nonzero for almost all. The replacement costs nothing and keeps the span. Open directions can likewise be replaced by generic vectors of space, at a cost of at most two runs. It is therefore enough to try combinations of up to three such subspaces in order of cost. The result for the 32 point groups is:

| $k$ | $N$ | Site groups |
|---|---|---|
| 1 | 1 | D3, D4, D6, T, O, S6, C4h, C6h, D2h, D3d, D4h, D6h, Th, Oh, D2d, D3h, Td |
| 1 | 2 | C3, C4, C6, D2, S4, C3h, C2v, C3v, C4v, C6v |
| 2 | 2 | C2h |
| 2 | 3 | C2 |
| 3 | 3 | Ci |
| 2 | 4 | Cs |
| 3 | 6 | C1 |

Two entries show the mechanism. In C2v, the site group of X, no operation changes the component along the polar axis. Any direction with such a component is open, which forces $N\ge2$, and one generic pair achieves it. In Cs no operation changes the two components in the mirror plane. Two directions with independent in-plane parts are required, both open, so $N=4$.

Several directions may reach the minimum. Among them it is sensible to choose one for which the smallest eigenvalue of the matrix $C$ defined below is large. A direction that only just spans space amplifies force errors.

## Reconstruction by pseudo-inverse

Let $m$ label all rotated displacements $\mathbf u_m$ of atom $i$, including repetitions, and let $\mathbf f_{m}$ be the corresponding force on a fixed atom $j$. By (1), this is the rotated force from atom $g^{-1}(j)$ in the original run. Arrange $\mathbf u_m^T$ as the rows of $U$ and $\mathbf f_m^T$ as the rows of $F$. The linear law $\mathbf f_m=-\Phi_{ji}\mathbf u_m$ becomes $F=-U\Phi_{ji}^T$. Its least-squares solution is

$$\hat\Phi_{ji}^T=-U^+F,\qquad U^+=(U^TU)^{-1}U^T,\tag{2}$$

provided $U$ has rank three. With $C=U^TU=\sum_m\mathbf u_m\mathbf u_m^T$, the transpose of (2) reads

$$\hat\Phi_{ji}=-\Big(\sum_m\mathbf f_m\mathbf u_m^T\Big)C^{-1}.\tag{3}$$

The rank must be checked, because a pseudo-inverse also returns an answer for a deficient set. It then sets the response to the missing direction to zero. Moving M along $(1,1,1)/\sqrt3$ shows this. That vector has no $q$ component, and mmm cannot create one, so the rank is two. The lost on-site term is $\Phi_{qq}=\Phi_{xx}-\Phi_{xy}=0.3387$ Ry/bohr². Its contribution to $\Phi_{xx}$ is half of that, 0.16935, which agrees to these digits with the largest error found in the M column, 0.16935.

## Why closure controls the error

Expand the force on atom $j$ beyond the linear term:

$$\mathbf f_m=\mathbf F_j(0)-\Phi_{ji}\mathbf u_m-\tfrac12\mathbf A(\mathbf u_m,\mathbf u_m)-\tfrac16\mathbf B(\mathbf u_m,\mathbf u_m,\mathbf u_m)+O(d^4),$$

where $\mathbf A$ and $\mathbf B$ contain third and fourth derivatives of the energy. Insertion in (3) gives

$$\hat\Phi_{ji}-\Phi_{ji}=\Big[-\mathbf F_j(0)\sum_m\mathbf u_m^T+\tfrac12\sum_m\mathbf A(\mathbf u_m,\mathbf u_m)\mathbf u_m^T+\tfrac16\sum_m\mathbf B(\mathbf u_m,\mathbf u_m,\mathbf u_m)\mathbf u_m^T+\dots\Big]C^{-1}.$$

The first two sums are odd in the displacements. Both vanish if $\mathbf u$ and $-\mathbf u$ occur equally often among the rows. This holds when each closed direction is run once and each open direction as a pair. For a closed direction with $R_0\mathbf u=-\mathbf u$, the relabelling $R\to RR_0$ matches each row $R\mathbf u$ with $-R\mathbf u$, and for an open direction the minus run does so. The multiplicities matter: an extra run at a rotated copy of an open $\mathbf u$, without its own minus run, unbalances the sums again. Since $C^{-1}$ scales as $d^{-2}$, the surviving term is of order $d^4d^{-2}=d^2$. Without closure the second term is in general of order $d$. A residual force that is not subtracted contributes at order $1/d$ when $\sum_m\mathbf u_m\neq0$. The orbit sum of a run is proportional to the part of $\mathbf u$ left unchanged by all of $G_i$, so this happens only at polar sites such as that of X.

In the model, halving $d$ from 0.02 to 0.01 bohr reduces the largest error of the full matrix from $5.9\times10^{-5}$ to $1.5\times10^{-5}$ Ry/bohr², a factor of 4.00. Without the minus run at X the error falls from $5.1\times10^{-3}$ to $2.6\times10^{-3}$, a factor of 1.99.

To expose the residual-force term, give every M–X bond a tension of 0.01 Ry/bohr. At zero displacement X then feels 0.00301 Ry/bohr along $p$. With the plus run alone, $u_p=d/2=0.005$ bohr, so $\Phi_{pp}$ is wrong by $0.00301/0.005=0.60$ Ry/bohr². Half of this, 0.30, enters $\Phi_{xx}$, and the largest error found is indeed 0.30. With the pair it is $1.5\times10^{-5}$.

The amplitude cannot be reduced without limit. Random force errors of size $\sigma$ enter (3) at order $\sigma/d$, while the anharmonic error falls as $d^2$. Rotated copies of one run reuse its force errors. For the on-site block they add no independent measurement. For an atom $j$ that $G_i$ carries onto other atoms, the block draws on the forces of all of them, so errors that are independent from atom to atom are partly averaged.

## The remaining columns

Equations (1) to (3) give $\hat\Phi_{ji}$ for one atom $i$ of each symmetry class and all $j$. Let $g$ now be any operation that carries $i$ to an equivalent atom. Differentiating $\mathbf F_{g(j)}(g\mathbf u)=R\mathbf F_j(\mathbf u)$ with respect to $\mathbf u_i$ gives $\Phi_{g(j)g(i)}R=R\Phi_{ji}$, hence

$$\Phi_{g(j)g(i)}=R\,\Phi_{ji}\,R^T.\tag{4}$$

Two operations that carry $i$ to the same atom differ by an element $h$ of $G_i$, with matrix $R_h$. The choice does not matter if the fitted column obeys $\hat\Phi_{h(j)i}=R_h\hat\Phi_{ji}R_h^T$. It does. Applying $h$ relabels the rows of the data set, so $C=R_hCR_h^T$ and therefore $C^{-1}=R_hC^{-1}R_h^T$. Equation (3) gives

$$\hat\Phi_{h(j)i}=-\sum_mR_h\mathbf f_m\mathbf u_m^TR_h^T\,R_hC^{-1}R_h^T=R_h\hat\Phi_{ji}R_h^T.$$

Two properties serve as diagnostics. If the total force vanishes in every run, (3) gives $\sum_j\hat\Phi_{ji}=0$. The exchange symmetry $\Phi_{ji}=\Phi_{ij}^T$, which for $i\neq j$ relates two different columns, is not imposed by the fit and in general holds only up to the $O(d^2)$ error. So does the sum over displaced atoms, $\sum_i\Phi_{ji}=0$. At $d=0.01$ bohr the largest violations are $7.7\times10^{-7}$ and $5.8\times10^{-7}$ Ry/bohr². Exchange symmetry does not make a single block symmetric: here the entries $ab$ and $ba$ of one block differ by up to 0.0070 Ry/bohr², so the order of indices in (2) and (3) matters.

## The crystal as a whole

A $2\times2\times3$ supercell of the model contains 72 atoms in two symmetry classes. M needs one run and X needs two, three in total. Central differences that use only translations would take $6\times3\times2=36$ runs for the six atoms of the primitive cell.

The shape of the supercell enters through $G_i$. In a $3\times2\times3$ cell the $x$ and $y$ edges differ, and operations that exchange these axes are lost. The site group of M shrinks from mmm to 2/m, which needs two runs. That of X shrinks from mm2 to a single mirror, which needs four. The total rises to six, although each cell of the undistorted crystal is unchanged. The lost operations do not map the supercell lattice onto itself, so the periodic images of the displaced atom do not respect them and (1) is not guaranteed. They can give wrong blocks when an atom feels more than one image and the operation does not map these images onto images. In this short-ranged model every coupling is shorter than half the cell along each axis, so the loss is only formal here. This does not carry over to longer-ranged forces, such as the electrostatic ones in an ionic crystal. An M–M coupling at distance $a$ already reaches two images along $y$ but one along $x$ in this cell, and the lost operations must then not be used.

The numerical check compares the reconstructed matrix with second derivatives assembled from the bond directions. It also compares the subspace search with an enumeration of integer directions for all 32 point groups.

## Computed results

```
Point groups by minimal directions k and minimal runs N:
 k=1 N=1 (17): D3 D4 D6 T O S6 C4h C6h D2h D3d D4h D6h Th Oh D2d D3h Td
 k=1 N=2 (10): C3 C4 C6 D2 S4 C3h C2v C3v C4v C6v
 k=2 N=2 (1): C2h
 k=2 N=3 (1): C2
 k=3 N=3 (1): Ci
 k=2 N=4 (1): Cs
 k=3 N=6 (1): C1
Lattice a, c = 8.7, 5.6 bohr; internal x = 0.305
Supercell 2x2x3: 72 atoms, 2 inequivalent
 M: site order 8, d = [0.7071 0.     0.7071], runs 1
 X: site order 4, d = [0.7071 0.     0.7071], runs 2
Total runs 3; plain central differences 36
Supercell 3x2x3: site orders [4, 2], runs [2, 4], total 6
Bond stiffness MX, XX, MM = 0.2, 0.04, 0.03 Ry/bohr^2
Bond coupling 0.01 Ry/bohr^2; softening 1.0 1/bohr
Amplitude 0.01 bohr; displacement component 0.00707107 bohr
 Force on M, run +: -0.00261158 -0.00021665 -0.00368609 Ry/bohr
 M xx,xy,zz fitted: 0.369333 0.030639 0.521291 Ry/bohr^2
 M xx,xy,zz analytic: 0.369348 0.030652 0.521305 Ry/bohr^2
 Force on X, run +: -0.00232973 -0.00151786 -0.00237169 Ry/bohr
 Force on X, run -: 0.00231706 0.00150726 0.00233506 Ry/bohr
 X xx,xy,zz fitted: 0.328578 0.213908 0.332817 Ry/bohr^2
 X xx,xy,zz analytic: 0.328587 0.213908 0.332826 Ry/bohr^2
1 Ry/bohr^2 = 778.447 N/m; M xx fitted = 287.51 N/m
Largest error of Phi (Ry/bohr^2) at 0.02 and 0.01 bohr:
 minimal closed set: 5.946e-05 1.486e-05 ratio 4.000
 X minus run omitted: 5.147e-03 2.582e-03 ratio 1.993
Largest Phi_ij,ab - Phi_ij,ba within a block: 0.006988 Ry/bohr^2
Exchange asymmetry: 3.090e-06 7.726e-07 Ry/bohr^2
Sum over displaced atoms: 2.315e-06 5.787e-07 Ry/bohr^2
Sum over force atoms below 1e-11 Ry/bohr^2: True
Top eigenvalue fitted, analytic: 0.914110 0.914132 Ry/bohr^2
MX tension 0.01 Ry/bohr: residual force on X 0.003013 Ry/bohr
 error with pair 1.486e-05, without 3.016e-01 Ry/bohr^2
M along [111]: rank 2, error 0.169353 Ry/bohr^2
M along chosen d: rank 3, error 1.486e-05 Ry/bohr^2
```
